# Undulation threshold of a dilated ferroelectric stripe stack between clamped walls: a program that tests the result

```python
# Result under test: a stack of ferroelectric stripes of width L between two
# clamped outer walls becomes unstable to undulation at the relative period
# dilation gamma_c = 2*pi*lam/L, lam = sqrt(K/B).
# Energy per film area: B/2*(u_x - u_y^2/2)^2 + K/2*u_yy^2, u = displacement.
# x is normal to the walls, y runs along them in the film plane.
# B = compression modulus, K = bending modulus, a = period (two domains),
# P = polarization, sigma = wall energy per wall area, h = film thickness.
# Stripe energy per area: alpha/a + beta*a, alpha = 2*sigma*h (Gaussian units).
# C = 4*pi/(eps_out + sqrt(eps_a*eps_c)): surface-charge coupling, V(q) = C/q.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, eigvalsh, solve_banded, toeplitz
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jv, zeta

pi = np.pi

# ---- Continuum threshold: clamped eigenvalue problem, no sine ansatz ----
lam_t, L_t = 0.02, 1.0
n_in = 500
dx = L_t / (n_in + 1)
lowest = eigh_tridiagonal(np.full(n_in, 2 / dx**2),
                          np.full(n_in - 1, -1 / dx**2),
                          select='i', select_range=(0, 0))[0][0]
scan = minimize_scalar(lambda q: lowest / q**2 + lam_t**2 * q**2,
                       bounds=(2, 40), method='bounded',
                       options={'xatol': 1e-8})
gamma_t = 2 * pi * lam_t / L_t
q_t = np.sqrt(pi / (lam_t * L_t))
assert abs(scan.fun / gamma_t - 1) < 1e-4
assert abs(scan.x / q_t - 1) < 1e-3


# ---- Nonlinear smectic energy by quadrature, either side of threshold ----
def energy_change(gamma, q, amp=1e-4, n=64):
    x = (np.arange(n) + 0.5)[:, None] * L_t / n
    y = (np.arange(n) + 0.5)[None, :] * 2 * pi / (q * n)
    k = pi / L_t
    ux = gamma + amp * k * np.cos(k * x) * np.cos(q * y)
    uy = -amp * q * np.sin(k * x) * np.sin(q * y)
    uyy = -amp * q**2 * np.sin(k * x) * np.cos(q * y)
    density = 0.5 * (ux - uy**2 / 2)**2 + 0.5 * lam_t**2 * uyy**2
    return np.mean(density) - 0.5 * gamma**2


assert energy_change(1.02 * gamma_t, q_t) < 0
for factor in (0.5, 0.8, 1.0, 1.25, 2.0):
    assert energy_change(0.98 * gamma_t, factor * q_t) > 0


# ---- Potential of one surface-charge mode: Poisson by finite differences ----
def mode_coupling(q, h, e_a, e_c, e_out):
    g = np.sqrt(e_a * e_c)
    kap = q * np.sqrt(e_a / e_c)
    return 4 * pi / (q * (e_out + g / np.tanh(kap * h / 2)))


dz, half_h, z_end = 0.002, 1.0, 13.0
cells = round(z_end / dz)
surface = round(half_h / dz)
inside = np.arange(cells) < surface
ez = np.where(inside, 2.0, 3.0)
ex = np.where(inside, 5.0, 3.0)
band = np.zeros((3, cells - 1))
band[1] = (ez[:-1] + ez[1:]) / dz + dz * (ex[:-1] + ex[1:]) / 2
band[0, 1:] = -ez[1:-1] / dz
band[2, :-1] = -ez[1:-1] / dz
source = np.zeros(cells - 1)
source[surface - 1] = 4 * pi
phi_fd = solve_banded((1, 1), band, source)[surface - 1]
assert abs(phi_fd / mode_coupling(1.0, 2.0, 5.0, 2.0, 3.0) - 1) < 1e-3

# ---- Stripe moduli in units a = 1, P^2*C = 1 ----
beta1 = 7 * zeta(3) / (2 * pi**3)
B1 = 2 * beta1
K1 = 93 * zeta(5) / (128 * pi**5)
lam1 = np.sqrt(93 * zeta(5) / (896 * pi**2 * zeta(3)))
assert abs(lam1 - np.sqrt(K1 / B1)) < 1e-12

odd = np.arange(1, 402, 2)
G_pos = 2 * pi * odd
G_all = np.concatenate([-G_pos[::-1], G_pos])


def charge_stiffness(kx, ky):
    """Electrostatic stiffness of a wall displacement wave (kx, ky)."""
    kx = np.atleast_1d(kx)[:, None]
    terms = 1 / np.hypot(kx + G_all, ky) - 1 / np.abs(G_all)
    return 32 * terms.sum(axis=1)


B_wave = charge_stiffness(0.05, 0.0)[0] / 0.05**2
assert abs(B_wave / B1 - 1) < 1e-3


# Bending modulus from a truly meandering pattern, finite amplitude
def bending_from_pattern(k, amp=0.005):
    m = np.arange(-35, 36)[None, :]
    G = G_pos[:, None]
    shift = jv(m, G * amp)**2 * (1 / np.hypot(G, m * k) - 1 / G)
    charge = np.sum(8 / (pi**2 * odd**2) * shift.sum(axis=1))
    t = (np.arange(256) + 0.5) * 2 * pi / 256
    arc = np.mean(np.sqrt(1 + (k * amp * np.sin(t))**2) - 1)
    return (charge + beta1 * arc) * 4 / (k**4 * amp**2)


K_pattern = (4 * bending_from_pattern(0.5) - bending_from_pattern(1.0)) / 3
assert abs(K_pattern / K1 - 1) < 0.01


# ---- Individual walls with long-range forces, all outer walls frozen ----
def wall_threshold(periods):
    """Critical dilation, critical ky and critical alpha (a = 1)."""
    mobile = 2 * periods - 1
    kx = 2 * pi * np.fft.fftfreq(1024, 0.5)
    guess = np.sqrt(pi / (lam1 * periods))

    def reduced(ky):
        row = np.fft.ifft(charge_stiffness(kx, ky)).real[:mobile]
        low = eigvalsh(toeplitz(row), subset_by_index=[0, 0])[0]
        return low / ky**2

    best = minimize_scalar(reduced, bounds=(0.6 * guess, 1.5 * guess),
                           method='bounded', options={'xatol': 1e-4})
    alpha_c = -best.fun
    return np.sqrt(beta1 / alpha_c) - 1, best.x, alpha_c


stack_sizes = (40, 80, 160)
walls = {n: wall_threshold(n) for n in stack_sizes}
scaled = [n * walls[n][0] for n in stack_sizes]
law = 2 * pi * lam1
misfit = [abs(s / law - 1) for s in scaled]
assert misfit[0] > misfit[1] > misfit[2]
extrapolated = 2 * scaled[2] - scaled[1]
assert abs(extrapolated / law - 1) < 0.01

# ---- One inserted period: direct comparison of straight-stripe energies ----
N = 40


def insertion_gain(a_eq):
    def f(a):
        return a_eq**2 / a + a
    return f(1.0) - f(N / (N + 1))


a_eq_cross = brentq(insertion_gain, 0.9, 0.9999)
gamma_insert = 1 / a_eq_cross - 1
assert abs(gamma_insert * 2 * N - 1) < 0.02

# ---- Direction-dependent wall energy sigma*(1 + A*theta^2/2) ----
A = 0.10
t = (np.arange(256) + 0.5) * 2 * pi / 256
slope = 0.01 * np.sin(t)
excess = np.mean((1 + A * np.arctan(slope)**2 / 2)
                 * np.sqrt(1 + slope**2) - 1)
assert abs(excess / (0.01**2 / 4) - (1 + A)) < 1e-3
gamma_aniso = np.sqrt((1 + A) * beta1 / walls[N][2]) - 1
assert abs((gamma_aniso - walls[N][0]) / (A / 2) - 1) < 0.1

# ---- Worked example: rough values, lead titanate regime ----
P_uC, sigma, h_nm = 70.0, 150.0, 30.0      # uC/cm2, mJ/m2 (= erg/cm2), nm
e_a, e_c, e_out = 120.0, 50.0, 300.0
T, wall_width_nm = 300.0, 1.0
P = P_uC * 1e-6 * 10 * sc.c                # statC/cm2
statvolt = sc.c * 1e-6                     # volts
h = h_nm * 1e-7                            # cm
erg_eV = 1e-7 / sc.e
C = 4 * pi / (e_out + np.sqrt(e_a * e_c))
alpha = 2 * sigma * h
beta = beta1 * P**2 * C
a0 = np.sqrt(alpha / beta)
B = 2 * beta * a0
K = K1 * P**2 * C * a0**3
lam = np.sqrt(K / B)
L = N * a0
gamma_c = 2 * pi * lam / L
q_c = np.sqrt(pi / (lam * L))
sigma_drop = 1 - 1 / (1 + gamma_c)**2
C_half = 4 * pi / (e_out / 2 + np.sqrt(e_a * e_c))
a_half = np.sqrt(alpha / (beta1 * P**2 * C_half))

# Sizes of neglected effects
u_test = 1e-7
pressure = B * gamma_c * q_c**2 * u_test * (a0 / 2) / h
pin_field = pressure / (2 * P) * statvolt              # V/cm
mode_int = quad(lambda s: 1 / (1 + s**4), -np.inf, np.inf)[0] / (2 * pi)
m_odd = np.arange(1, 2 * N, 2)
stiff = B * (m_odd * pi / L)**2
kT = sc.k * T * 1e7
u_rms = np.sqrt(kT * 2 / L * np.sum(mode_int / (stiff**0.75 * K**0.25)))
field_out = P * C * statvolt * 1e-6                    # MV/cm
field_in = field_out * np.sqrt(e_a / e_c)
P_loss = (e_c - 1) / (4 * pi) * np.sqrt(e_a / e_c) * C
signs = (-1.0)**np.arange(len(odd))
phi_peak = 4 / pi * P * C * a0 / (2 * pi) * np.sum(signs / odd**2) * statvolt
V_full = mode_coupling(2 * pi / a0, h, e_a, e_c, e_out)
thick_error = abs(V_full / (C * a0 / (2 * pi)) - 1)
assert thick_error < 1e-3 and u_rms < 0.1 * a0

print("GENERAL RESULTS")
print(f"penetration length / period: {lam1:.5f}")
print(f"critical dilation x number of periods: {law:.4f}")
print(f"bending modulus, pattern / formula: {K_pattern / K1:.4f}")
print(f"compression modulus, wave / formula: {B_wave / B1:.5f}")
for n, s in zip(stack_sizes, scaled):
    print(f"wall model, {n} periods, dilation x periods: {s:.4f}")
print(f"wall model extrapolated to wide stack: {extrapolated:.4f}")
print("INPUTS (rough values)")
print(f"polarization: {P_uC:.0f} uC/cm2")
print(f"wall energy: {sigma:.0f} mJ/m2")
print(f"film thickness: {h_nm:.0f} nm")
print(f"permittivities in-plane, normal, cladding: {e_a:.0f}, {e_c:.0f}, "
      f"{e_out:.0f}")
print(f"periods between clamped walls: {N}")
print("EXAMPLE")
print(f"surface coupling C: {C:.5f}")
print(f"equilibrium period: {a0 * 1e7:.2f} nm")
print(f"stack width: {L * 1e7:.1f} nm")
print(f"compression modulus B: {B:.1f} mJ/m2")
print(f"bending modulus K: {K * erg_eV:.2f} eV")
print(f"penetration length: {lam * 1e7:.3f} nm")
print(f"critical dilation: {100 * gamma_c:.3f} %")
print(f"critical total stretch: {gamma_c * L * 1e7:.2f} nm")
print(f"undulation wavelength: {2 * pi / q_c * 1e7:.1f} nm")
print(f"fall in wall energy that reaches it: {100 * sigma_drop:.2f} %")
print("LIMITS AND NEGLECTED EFFECTS")
print(f"wall-model critical dilation, same stack: {100 * walls[N][0]:.3f} %")
print(f"wall-model undulation wavelength: "
      f"{2 * pi / walls[N][1] * a0 * 1e7:.1f} nm")
print(f"dilation where one more period pays: {100 * gamma_insert:.3f} %")
print(f"stiffness excess that doubles threshold: {200 * gamma_c:.2f} %")
print(f"wall-model threshold at {100 * A:.0f} % stiffness excess: "
      f"{100 * gamma_aniso:.2f} %")
print(f"field equal to undulation force at 1 nm: {pin_field:.1f} V/cm")
print(f"thermal rms wall displacement at {T:.0f} K: {u_rms * 1e7:.3f} nm")
print(f"thick-film error of first harmonic: {thick_error:.1e}")
print(f"wall width ({wall_width_nm:.0f} nm, rough) / domain width: "
      f"{wall_width_nm / (a0 * 1e7 / 2):.3f}")
print(f"surface field in cladding: {field_out:.2f} MV/cm")
print(f"surface field in film: {field_in:.2f} MV/cm")
print(f"peak-to-peak surface potential: {2 * phi_peak:.2f} V")
print(f"polarization loss at surface: {100 * P_loss:.1f} %")
print(f"period with cladding permittivity halved: {a_half * 1e7:.2f} nm")
print("checks complete")
```

Printed output:

```
GENERAL RESULTS
penetration length / period: 0.09525
critical dilation x number of periods: 0.5985
bending modulus, pattern / formula: 1.0008
compression modulus, wave / formula: 1.00006
wall model, 40 periods, dilation x periods: 0.5927
wall model, 80 periods, dilation x periods: 0.5958
wall model, 160 periods, dilation x periods: 0.5973
wall model extrapolated to wide stack: 0.5987
INPUTS (rough values)
polarization: 70 uC/cm2
wall energy: 150 mJ/m2
film thickness: 30 nm
permittivities in-plane, normal, cladding: 120, 50, 300
periods between clamped walls: 40
EXAMPLE
surface coupling C: 0.03329
equilibrium period: 21.27 nm
stack width: 850.8 nm
compression modulus B: 846.3 mJ/m2
bending modulus K: 21.68 eV
penetration length: 2.026 nm
critical dilation: 1.496 %
critical total stretch: 12.73 nm
undulation wavelength: 147.2 nm
fall in wall energy that reaches it: 2.93 %
LIMITS AND NEGLECTED EFFECTS
wall-model critical dilation, same stack: 1.482 %
wall-model undulation wavelength: 145.4 nm
dilation where one more period pays: 1.242 %
stiffness excess that doubles threshold: 2.99 %
wall-model threshold at 10 % stiffness excess: 6.44 %
field equal to undulation force at 1 nm: 58.4 V/cm
thermal rms wall displacement at 300 K: 0.142 nm
thick-film error of first harmonic: 4.5e-07
wall width (1 nm, rough) / domain width: 0.094
surface field in cladding: 2.09 MV/cm
surface field in film: 3.24 MV/cm
peak-to-peak surface potential: 1.65 V
polarization loss at surface: 20.1 %
period with cladding permittivity halved: 16.51 nm
checks complete
```
